# Spin-resolved inversion and the xc magnetic field of one-dimensional lithium: a program that tests the result

```python
"""
Spin-resolved density inversion for a one-dimensional lithium model.

Result under test (Hartree atomic units):
  down spin, r = sqrt(n_down):  v_down - e_down = r''/(2r)
  up spin,   r = sqrt(n_up), orbitals r*cos(t) and r*sin(t):
      (n t')' = -gap * n * sin(2t),   integral of n*cos(2t) = 0,
      v_up - e_up = r''/(2r) - t'^2/2 - gap*cos(t)^2
  With both potentials zero at infinity, e_up = -(E_ion,singlet - E_atom)
  and e_down = -(E_ion,triplet - E_atom); B_xc = (v_up - v_down)/2.
Symbols: n density, t mixing angle, gap = difference of the two up levels,
e_up and e_down highest occupied levels, v Kohn-Sham potentials.
Nucleus: -3/sqrt(x^2+1); electron repulsion: 1/sqrt((x-x')^2+1).
"""
import numpy as np
from scipy.linalg import toeplitz, eigh
from scipy.interpolate import make_interp_spline
from scipy.sparse import csr_matrix, identity, kron, diags
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
CHARGE = 3.0
HALF_WIDTH = 12.0
COUNT = 81


def derivative_matrices(count, step):
    """Eighth-order central differences, functions zero outside the grid."""
    second = np.zeros(count)
    second[:5] = [-205 / 72, 8 / 5, -1 / 5, 8 / 315, -1 / 560]
    first = np.zeros(count)
    first[1:5] = [4 / 5, -1 / 5, 4 / 105, -1 / 280]
    return toeplitz(-first, first) / step, toeplitz(second) / step**2


def soft(distance):
    return 1.0 / np.sqrt(distance**2 + 1.0)


x = np.linspace(-HALF_WIDTH, HALF_WIDTH, COUNT)
step = x[1] - x[0]
D1, D2 = derivative_matrices(COUNT, step)
v_ext = -CHARGE * soft(x)
repulsion = soft(x[:, None] - x[None, :])
one_body = -0.5 * D2 + np.diag(v_ext)

# ---------- three electrons: psi[up, up, down], antisymmetric in the ups
shape = (COUNT, COUNT, COUNT)
pair_energy = (repulsion[:, :, None] + repulsion[:, None, :]
               + repulsion[None, :, :])
model_e, model_u = eigh(-0.5 * D2 + np.diag(-2.0 * soft(x)))
level_sum = (model_e[:, None, None] + model_e[None, :, None]
             + model_e[None, None, :])
denominator = np.maximum(level_sum - 2 * model_e[0] - model_e[1], 0) + 0.2


def apply_hamiltonian(vector):
    psi = vector.reshape(shape)
    on_first = (one_body @ psi.reshape(COUNT, -1)).reshape(shape)
    on_third = (psi.reshape(-1, COUNT) @ one_body).reshape(shape)
    result = on_first - on_first.transpose(1, 0, 2) + on_third
    return (result + pair_energy * psi).ravel()


def rotate(psi, matrix):
    out = (matrix @ psi.reshape(COUNT, -1)).reshape(shape)
    out = np.matmul(matrix, out)
    return (out.reshape(-1, COUNT) @ matrix.T).reshape(shape)


def precondition(vector):
    psi = rotate(vector.reshape(shape), model_u.T) / denominator
    psi = rotate(psi, model_u)
    return (0.5 * (psi - psi.transpose(1, 0, 2))).ravel()


def lowest_state(start, tolerance, capacity=24, kept=4):
    """Davidson iteration with restarts."""
    space = np.empty((capacity, start.size))
    image = np.empty((capacity, start.size))
    used, new = 0, start
    for _ in range(150):
        new = new / np.linalg.norm(new)
        for _ in range(2):
            new = new - (space[:used] @ new) @ space[:used]
            new = new / np.linalg.norm(new)
        space[used] = new
        image[used] = apply_hamiltonian(new)
        used += 1
        small = space[:used] @ image[:used].T
        values, coeff = eigh(0.5 * (small + small.T))
        state = coeff[:, 0] @ space[:used]
        residual = coeff[:, 0] @ image[:used] - values[0] * state
        size = np.linalg.norm(residual)
        if size < tolerance:
            return values[0], state.reshape(shape), size
        if used == capacity:
            space[:kept] = coeff[:, :kept].T @ space
            image[:kept] = coeff[:, :kept].T @ image
            used = kept
        new = precondition(residual)
    raise RuntimeError("three-electron state not converged")


even, odd = model_u[:, 0], model_u[:, 1]
even = even * np.sign(even[COUNT // 2])
odd = odd * np.sign(odd[COUNT // 2 + 2])
pair = np.outer(even, odd) - np.outer(odd, even)
start = (pair[:, :, None] * even[None, None, :]).ravel()
E_atom, psi, residual_size = lowest_state(start, 3e-11)

# A doublet has no part antisymmetric in all three positions.
quartet_part = (psi + psi.transpose(1, 2, 0) + psi.transpose(2, 0, 1)) / 3
quartet_weight = np.sum(quartet_part**2)
assert quartet_weight < 1e-12

n_up = 2 * np.sum(psi**2, axis=(1, 2)) / step
n_down = np.sum(psi**2, axis=(0, 1)) / step
assert np.max(np.abs(n_up - n_up[::-1])) < 1e-7
assert np.max(np.abs(n_down - n_down[::-1])) < 1e-7
n_up = 0.5 * (n_up + n_up[::-1])
n_down = 0.5 * (n_down + n_down[::-1])

# ---------- two-electron ion, solved separately
h_sparse, unit = csr_matrix(one_body), identity(COUNT)
ion_h = (kron(h_sparse, unit) + kron(unit, h_sparse)
         + diags(repulsion.ravel())).tocsc()
ion_e, ion_states = eigsh(ion_h, k=2, sigma=-5.0)
order = np.argsort(ion_e)
ion_e, ion_states = ion_e[order], ion_states[:, order]
exchange = [np.sum(s.reshape(COUNT, COUNT) * s.reshape(COUNT, COUNT).T)
            for s in ion_states.T]
assert exchange[0] > 0.999 and exchange[1] < -0.999
I_singlet, I_triplet = ion_e - E_atom

# ---------- inversion of the up density: mixing angle and level gap
r_up, r_down = np.sqrt(n_up), np.sqrt(n_down)
log_slope = 2 * (D1 @ r_up) / r_up
base = 2 * np.arctan(np.tanh(x / 2))       # smooth odd step to +-pi/2
base1 = 1 / np.cosh(x)
base2 = -np.tanh(x) / np.cosh(x)


def angle_equations(shift, gap):
    angle = base + shift
    local = (base2 + D2 @ shift + log_slope * (base1 + D1 @ shift)
             + gap * np.sin(2 * angle))
    return np.append(local, step * np.sum(n_up * np.cos(2 * angle)))


shift = np.arctan2(odd, even) - base
gap = model_e[1] - model_e[0]
converged = False
for _ in range(80):
    angle = base + shift
    jacobian = np.zeros((COUNT + 1, COUNT + 1))
    jacobian[:-1, :-1] = (D2 + log_slope[:, None] * D1
                          + np.diag(2 * gap * np.cos(2 * angle)))
    jacobian[:-1, -1] = np.sin(2 * angle)
    jacobian[-1, :-1] = -2 * step * n_up * np.sin(2 * angle)
    now = angle_equations(shift, gap)
    move = np.linalg.solve(jacobian, -now)
    move[:-1] = 0.5 * (move[:-1] - move[:-1][::-1])
    if np.max(np.abs(move)) < 1e-9:
        shift, gap, converged = shift + move[:-1], gap + move[-1], True
        break
    scale = 1.0
    while scale > 1 / 64:
        trial = angle_equations(shift + scale * move[:-1],
                                gap + scale * move[-1])
        if np.linalg.norm(trial) < np.linalg.norm(now):
            break
        scale *= 0.5
    shift, gap = shift + scale * move[:-1], gap + scale * move[-1]
assert converged and gap > 0
angle = base + shift
angle_slope = base1 + D1 @ shift

raw_up = ((D2 @ r_up) / (2 * r_up) - 0.5 * angle_slope**2
          - gap * np.cos(angle)**2)
raw_down = (D2 @ r_down) / (2 * r_down)

# ---------- each constant from the tail of its own density
FIT_START, FIT_END = 6.5, 10.0
window = (x > FIT_START) & (x < FIT_END + 1e-9)


def fix_constant(raw):
    """Fit raw + 1/sqrt(x^2+1) = -level + b/x^3; return level, b, v."""
    design = np.column_stack([np.ones(window.sum()), x[window]**-3])
    target = raw[window] + soft(x[window])
    (minus_level, b), *_ = np.linalg.lstsq(design, target, rcond=None)
    potential = raw - minus_level
    far = np.abs(x) > FIT_END + 1e-9       # next to the wall: fitted tail
    potential[far] = -soft(x[far]) + b / np.abs(x[far])**3
    return -minus_level, b, potential


e_up, b_up, v_up = fix_constant(raw_up)
e_down, b_down, v_down = fix_constant(raw_down)

# Tolerance: tail terms beyond 1/x^3 are left out of the finite-window fit.
assert abs(e_up + I_singlet) < 0.01
assert abs(e_down + I_triplet) < 0.01
assert abs(e_down + I_singlet) > 0.1       # singlet value does not fit down

# ---------- fresh diagonalization on a grid four times finer
REFINE = 4
x_fine = np.linspace(-HALF_WIDTH, HALF_WIDTH, REFINE * (COUNT - 1) + 1)
step_fine = x_fine[1] - x_fine[0]
kinetic_fine = -0.5 * derivative_matrices(x_fine.size, step_fine)[1]


def resolve(potential, electrons):
    smooth = make_interp_spline(x, potential - v_ext, k=5)(x_fine)
    total = smooth - CHARGE * soft(x_fine)
    values, vectors = eigh(kinetic_fine + np.diag(total))
    density = np.sum(vectors[:, :electrons]**2, axis=1) / step_fine
    return values[:electrons], density[::REFINE]


levels_up, again_up = resolve(v_up, 2)
levels_down, again_down = resolve(v_down, 1)
error_up = np.max(np.abs(again_up - n_up))
error_down = np.max(np.abs(again_down - n_down))
# Tolerances: interpolation of potentials known at spacing 0.3 bohr.
assert error_up < 3e-3 and error_down < 3e-3
assert abs(levels_up[1] - e_up) < 3e-3
assert abs(levels_up[1] - levels_up[0] - gap) < 3e-3
assert abs(levels_down[0] - e_down) < 3e-3

core_coarse = eigh(one_body, eigvals_only=True)[0]
core_fine = eigh(kinetic_fine + np.diag(-CHARGE * soft(x_fine)),
                 eigvals_only=True)[0]
assert abs(core_coarse - core_fine) < 2e-4

# ---------- local logarithmic slope against kappa - 1/(kappa x)
probe = int(np.argmin(np.abs(x - 7.5)))
slopes = []
for r, ionization in ((r_up, I_singlet), (r_down, I_triplet)):
    kappa = np.sqrt(2 * ionization)
    local = -(D1 @ r)[probe] / r[probe]
    predicted = kappa - 1 / (kappa * x[probe])
    assert abs(local - predicted) < 0.04   # next order is 1/x^2
    slopes.append((kappa, local, predicted))

# ---------- xc potentials and xc magnetic field
v_hartree = step * repulsion @ (n_up + n_down)
vxc_up = v_up - v_ext - v_hartree
vxc_down = v_down - v_ext - v_hartree
B_xc = 0.5 * (vxc_up - vxc_down)
assert abs(B_xc[np.argmin(np.abs(x - 9.0))]) < 0.02

print("Energies in hartree, lengths in bohr, densities in 1/bohr")
print(f"grid: half-width {HALF_WIDTH:.1f}, spacing {step:.2f}, "
      f"points {COUNT}")
print(f"atom energy                         {E_atom:.5f}")
print(f"ion energy, singlet                 {ion_e[0]:.5f}")
print(f"ion energy, triplet                 {ion_e[1]:.5f}")
print(f"one-electron grid error             {core_coarse-core_fine:.1e}")
print(f"eigenvector residual                {residual_size:.1e}")
print(f"quartet weight in the state         {quartet_weight:.1e}")
print(f"electrons up, down                  {step*n_up.sum():.6f} "
      f"{step*n_down.sum():.6f}")
print(f"I to singlet ion                    {I_singlet:.5f} "
      f"= {I_singlet*HARTREE_EV:.3f} eV")
print(f"I to triplet ion                    {I_triplet:.5f} "
      f"= {I_triplet*HARTREE_EV:.3f} eV")
print(f"tail-fit window                     {FIT_START} to {FIT_END}")
print(f"up level from its own tail          {e_up:.5f}")
print(f"down level from its own tail        {e_down:.5f}")
print(f"fit minus (-I): up, down            {e_up+I_singlet:.5f} "
      f"{e_down+I_triplet:.5f}")
print(f"tail coefficient b (hartree bohr^3): up {b_up:.2f}, "
      f"down {b_down:.2f}")
print(f"gap between the two up levels       {gap:.5f}")
print(f"lower up level                      {e_up-gap:.5f}")
print(f"fine-grid up levels                 {levels_up[0]:.5f} "
      f"{levels_up[1]:.5f}")
print(f"fine-grid down level                {levels_down[0]:.5f}")
print(f"largest density error: up, down     {error_up:.1e} "
      f"{error_down:.1e}")
for name, (kappa, local, predicted) in zip(("up", "down"), slopes):
    print(f"{name}: kappa {kappa:.4f}, slope at x={x[probe]:.1f} "
          f"{local:.4f}, law {predicted:.4f} (1/bohr)")
    print(f"{name}: level from bare slope {-0.5*local**2:.4f}")
print(f"spurious uniform B if I_singlet is used for both: "
      f"{-0.5*(I_triplet-I_singlet):.4f}")
print("   x     n_up      n_down    vxc_up   vxc_down   B_xc")
for position in (0, 0.6, 1.2, 1.8, 2.4, 3.0, 3.6, 4.2, 5.1, 6.0, 7.5, 9.0):
    i = int(np.argmin(np.abs(x - position)))
    print(f"{abs(x[i]):5.1f} {n_up[i]:9.6f} {n_down[i]:10.7f} "
          f"{vxc_up[i]:9.4f} {vxc_down[i]:9.4f} {B_xc[i]:9.4f}")
inner = np.where((x > -1e-9) & (x < FIT_END))[0]
low = inner[np.argmin(B_xc[inner])]
high = inner[np.argmax(B_xc[inner])]
print(f"lowest B_xc on grid  {B_xc[low]:.4f} at |x| = {abs(x[low]):.1f} "
      f"= {B_xc[low]*HARTREE_EV:.3f} eV")
print(f"highest B_xc on grid {B_xc[high]:.4f} at |x| = {abs(x[high]):.1f} "
      f"= {B_xc[high]*HARTREE_EV:.3f} eV")
crossings = [x[i] - B_xc[i] * step / (B_xc[i + 1] - B_xc[i])
             for i in inner[:-1] if B_xc[i] * B_xc[i + 1] < 0]
print("sign changes of B_xc at |x| =",
      ", ".join(f"{c:.2f}" for c in crossings) or "none")
print("ALL CHECKS PASSED")
```

It prints:

```
Energies in hartree, lengths in bohr, densities in 1/bohr
grid: half-width 12.0, spacing 0.30, points 81
atom energy                         -4.21053
ion energy, singlet                 -3.89571
ion energy, triplet                 -3.18509
one-electron grid error             -1.8e-06
eigenvector residual                1.3e-11
quartet weight in the state         5.8e-33
electrons up, down                  2.000000 1.000000
I to singlet ion                    0.31483 = 8.567 eV
I to triplet ion                    1.02545 = 27.904 eV
tail-fit window                     6.5 to 10.0
up level from its own tail          -0.31492
down level from its own tail        -1.02783
fit minus (-I): up, down            -0.00009 -0.00238
tail coefficient b (hartree bohr^3): up 1.03, down 4.20
gap between the two up levels       0.62558
lower up level                      -0.94050
fine-grid up levels                 -0.94050 -0.31492
fine-grid down level                -1.02783
largest density error: up, down     9.3e-06 3.4e-05
up: kappa 0.7935, slope at x=7.5 0.6287, law 0.6255 (1/bohr)
up: level from bare slope -0.1976
down: kappa 1.4321, slope at x=7.5 1.3495, law 1.3390 (1/bohr)
down: level from bare slope -0.9106
spurious uniform B if I_singlet is used for both: -0.3553
   x     n_up      n_down    vxc_up   vxc_down   B_xc
  0.0  0.515655  0.5582408   -0.6286   -0.7882    0.0798
  0.6  0.447083  0.3717418   -0.6410   -0.7380    0.0485
  1.2  0.334878  0.1349873   -0.6492   -0.6341   -0.0076
  1.8  0.239284  0.0363766   -0.6083   -0.5421   -0.0331
  2.4  0.160545  0.0086469   -0.5358   -0.4737   -0.0311
  3.0  0.100321  0.0019442   -0.4577   -0.4137   -0.0220
  3.6  0.058838  0.0004235   -0.3858   -0.3557   -0.0150
  4.2  0.032750  0.0000901   -0.3243   -0.3023   -0.0110
  5.1  0.012591  0.0000086   -0.2530   -0.2370   -0.0080
  6.0  0.004509  0.0000008   -0.2030   -0.1906   -0.0062
  7.5  0.000726  0.0000000   -0.1511   -0.1433   -0.0039
  9.0  0.000104  0.0000000   -0.1207   -0.1163   -0.0022
lowest B_xc on grid  -0.0341 at |x| = 2.1 = -0.927 eV
highest B_xc on grid 0.0798 at |x| = 0.0 = 2.171 eV
sign changes of B_xc at |x| = 1.11
ALL CHECKS PASSED
```
